# Effective electron collision frequencies for dc mobility and high-frequency absorption: a numerical check

```python
"""
Result under test: for Maxwellian electrons whose momentum-transfer cross
section is constant, the collision frequency nu_hf that governs absorption at
high frequency and the value nu_dc that governs dc mobility obey
    nu_dc = (3 pi/8) N s vbar,  nu_hf = (4/3) N s vbar,
    nu_hf / nu_dc = 32/(9 pi).
N: gas density, s: cross section, vbar: mean electron speed.
Complex conductivity = (n e^2/m) S(omega), S = integral w(v)/(nu(v)+i omega),
with w(v) = -(4 pi/(3 n)) v^3 df0/dv and nu(v) = N s v.
Reduced units in the tests: speed in sqrt(kT/m), length in 1/(N s);
then nu(v) = v and frequencies are in N s sqrt(kT/m).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import gamma

RATIO = 32 / (9 * np.pi)
VBAR = np.sqrt(8 / np.pi)
NU_DC = 3 * np.pi / 8 * VBAR
NU_HF = 4 / 3 * VBAR
nodes, node_weights = np.polynomial.legendre.leggauss(400)


def integrate(function, upper=12.0):
    """Gauss-Legendre integral over speed from 0 to upper."""
    speed = 0.5 * upper * (nodes + 1)
    return 0.5 * upper * np.sum(node_weights * function(speed))


def maxwell_weight(v):
    """w(v) for a Maxwellian in reduced units."""
    return np.sqrt(2 / np.pi) * v**4 * np.exp(-v**2 / 2) / 3


def response(omega):
    """S(omega) in reduced units."""
    return integrate(lambda v: maxwell_weight(v) / (v + 1j * omega))


def frequency_ratio(weight, power=1.0, upper=12.0):
    """nu_hf/nu_dc for nu proportional to v**power and a given weight."""
    norm = integrate(weight, upper)
    high = integrate(lambda v: weight(v) * v**power, upper) / norm
    inverse = integrate(lambda v: weight(v) * v**(-power), upper) / norm
    return high * inverse


# --- Test 1: displaced Maxwellian, no use of the weight w -----------------
# After a small kick all electrons have velocity V = u + kick, and the
# directed velocity at speed |V| decays at the rate nu(|V|).
cosines, cosine_weights = np.polynomial.legendre.leggauss(40)


def kick_average(function, kick=0.01):
    """Mean of V_x * function(|V|), divided by the kick."""
    def shell(v):
        vv, cc = v[:, None], cosines[None, :]
        density = np.exp(-(vv**2 - 2 * vv * kick * cc + kick**2) / 2)
        density = density / (2 * np.pi)**1.5
        angular = np.sum(cosine_weights * cc * density, axis=1)
        return 2 * np.pi * v**3 * function(v) * angular
    return integrate(shell) / kick


kick_hf = kick_average(lambda v: v)
kick_dc = 1 / kick_average(lambda v: 1 / v)
assert abs(integrate(maxwell_weight) - 1) < 1e-10
assert abs(kick_hf / NU_HF - 1) < 1e-4      # finite kick: error of order kick^2
assert abs(kick_dc / NU_DC - 1) < 1e-4
assert abs(kick_hf / kick_dc / RATIO - 1) < 2e-4
for omega in (0.0, 1.0, 3.0, 30.0):
    from_kick = kick_average(lambda v: 1 / (v + 1j * omega))
    assert abs(from_kick / response(omega) - 1) < 1e-4

# --- Test 2: random flights with isotropic scattering ---------------------
# To first order a kick multiplies the Maxwellian by 1 + u.kick, so the mean
# response to it is the average of u(0) times the later motion.
rng = np.random.default_rng(12345)
electrons, end_time, trial_omega = 300000, 6.0, 3.0
start = rng.normal(size=(electrons, 3))
speeds = np.linalg.norm(start, axis=1)
velocity = start.copy()
clock = np.zeros(electrons)
travel = np.zeros((electrons, 3))
cosine_travel = np.zeros((electrons, 3))
while np.any(clock < end_time):
    flight = rng.exponential(size=electrons) / speeds
    later = np.minimum(clock + flight, end_time)
    travel += velocity * (later - clock)[:, None]
    phase_part = np.sin(trial_omega * later) - np.sin(trial_omega * clock)
    cosine_travel += velocity * (phase_part / trial_omega)[:, None]
    clock = later
    velocity = rng.normal(size=(electrons, 3))
    velocity *= (speeds / np.linalg.norm(velocity, axis=1))[:, None]
flight_dc = 1 / np.mean(start * travel)
flight_ac = np.mean(start * cosine_travel)
# statistical errors are below one per cent; finite run time adds about 0.2 %
assert abs(flight_dc / NU_DC - 1) < 0.03
assert abs(flight_ac / response(trial_omega).real - 1) < 0.05

# --- Test 3: approach to the limit, and rise between the limits -----------
for omega in (30.0, 60.0):
    exact = omega**2 * response(omega).real / NU_HF
    excess = exact - (1 - 6 / omega**2)
    assert 0 < excess < 50 / omega**4
resistive = [(1 / response(x)).real for x in np.geomspace(0.02, 100, 60)]
assert np.all(np.diff(resistive) > 0)
assert NU_DC < resistive[0] and resistive[-1] < NU_HF
assert abs(resistive[0] / NU_DC - 1) < 1e-3
assert abs(resistive[-1] / NU_HF - 1) < 1e-3

# --- Test 4: other speed laws and another distribution --------------------
for k in (0.0, 0.5, 1.0, 2.0):
    formula = gamma((5 + k) / 2) * gamma((5 - k) / 2) / gamma(2.5)**2
    assert abs(frequency_ratio(maxwell_weight, k) / formula - 1) < 1e-6


def druyvesteyn_weight(v):
    """Weight (not normalized) for f0 proportional to exp(-v^4/4)."""
    return v**6 * np.exp(-v**4 / 4)


ratio_druyvesteyn = frequency_ratio(druyvesteyn_weight)
formula = gamma(2) * gamma(1.5) / gamma(1.75)**2
assert abs(ratio_druyvesteyn / formula - 1) < 1e-6

# --- Worked example (SI inside, engineering units in the output) ----------
e, m, kB = const.e, const.m_e, const.k
pressure_torr, gas_temperature, sigma_cm2 = 0.5, 400.0, 6e-16
te_ev, density_cm3, field_v_cm = 3.0, 1e10, 20.0
frequency = 2.45e9
atom_mass = 4 * const.atomic_mass
chamber_cm, threshold_ev = 10.0, 20.0

gas_density = pressure_torr * const.torr / (kB * gas_temperature)
sigma = sigma_cm2 * 1e-4
density = density_cm3 * 1e6
field = field_v_cm * 100
thermal_speed = np.sqrt(te_ev * e / m)
unit_rate = gas_density * sigma * thermal_speed
mean_speed = VBAR * thermal_speed
nu_dc = 3 * np.pi / 8 * gas_density * sigma * mean_speed
nu_hf = 4 / 3 * gas_density * sigma * mean_speed
mobility = e / (m * nu_dc)

# mobility from the energy integral over a Maxwellian, energies in eV
energy_integral = quad(
    lambda u: u / sigma * 2 / np.sqrt(np.pi) * te_ev**-2.5
    * np.exp(-u / te_ev), 0, 40 * te_ev)[0]
mobility_energy = np.sqrt(2 * e / m) / 3 * energy_integral / gas_density
assert abs(mobility_energy / mobility - 1) < 1e-6

omega = 2 * np.pi * frequency
drude_scale = density * e**2 / m
s_value = response(omega / unit_rate) / unit_rate
power = 0.5 * drude_scale * s_value.real * field**2
power_hf = 0.5 * drude_scale * nu_hf / (nu_hf**2 + omega**2) * field**2
power_dc = 0.5 * drude_scale * nu_dc / (nu_dc**2 + omega**2) * field**2
limit_fraction = omega**2 * s_value.real / nu_hf

# sizes of neglected effects
ratio_slope = frequency_ratio(maxwell_weight, 0.5)
cut_speed = np.sqrt(2 * threshold_ev / te_ev)
ratio_cut = frequency_ratio(maxwell_weight, 1.0, cut_speed)
debye = np.sqrt(const.epsilon_0 * te_ev * e / (density * e**2))
coulomb_log = np.log(12 * np.pi * density * debye**3)
# Rutherford momentum transfer: rate 4 pi n b^2 L v with b ~ 1/v^2
b_thermal = e**2 / (4 * np.pi * const.epsilon_0 * m * thermal_speed**2)
ion_rate = (4 * np.pi * density * b_thermal**2 * coulomb_log * thermal_speed
            * integrate(lambda v: maxwell_weight(v) / v**3))
free_path_cm = 100 / (gas_density * sigma)
quiver = e * field / (m * omega)
critical_density = const.epsilon_0 * m * omega**2 / e**2
omega_rf = 2 * np.pi * 13.56e6
relaxation = 2 * m / atom_mass * nu_hf

print("REDUCED TESTS (unit N s sqrt(kT/m))")
print(f"nu_dc: formula {NU_DC:.5f}, kick integral {kick_dc:.5f}")
print(f"nu_hf: formula {NU_HF:.5f}, kick integral {kick_hf:.5f}")
print(f"nu_dc from random flights: {flight_dc:.3f}")
print(f"Re S at omega=3: integral {response(3.0).real:.4f}, "
      f"flights {flight_ac:.4f}")
print(f"nu_dc/(N s vbar) = {NU_DC / VBAR:.4f}")
print(f"nu_hf/(N s vbar) = {NU_HF / VBAR:.4f}")
print(f"ratio 32/(9 pi) = {RATIO:.5f}")
print("EXAMPLE INPUTS (rough; model gas with constant cross section, not real helium)")
print(f"pressure = {pressure_torr} Torr, gas at {gas_temperature:.0f} K")
print(f"cross section = {sigma_cm2:.1e} cm2, kTe = {te_ev} eV")
print(f"electron density = {density_cm3:.1e} cm^-3")
print(f"field amplitude = {field_v_cm} V/cm at {frequency/1e9} GHz")
print("EXAMPLE RESULTS")
print(f"gas density = {gas_density*1e-6:.4e} cm^-3")
print(f"mean electron speed = {mean_speed*100:.4e} cm/s")
print(f"N s vbar = {gas_density*sigma*mean_speed:.4e} s^-1")
print(f"nu_dc = {nu_dc:.4e} s^-1")
print(f"nu_hf = {nu_hf:.4e} s^-1")
print(f"dc mobility = {mobility*1e4:.4e} cm2/Vs")
print(f"omega = {omega:.4e} s^-1, omega/nu_hf = {omega/nu_hf:.2f}")
print(f"power, full integral = {power*1e-3:.4f} mW/cm3")
print(f"power, Drude with nu_hf = {power_hf*1e-3:.4f} mW/cm3")
print(f"power, Drude with nu_dc = {power_dc*1e-3:.4f} mW/cm3")
print(f"error with nu_dc = {100*(power_dc/power-1):.2f} %")
print(f"error with nu_hf = {100*(power_hf/power-1):.2f} %")
for f in (13.56e6, 200e6, 2.45e9):
    nu_r = (1 / response(2 * np.pi * f / unit_rate)).real * unit_rate
    print(f"nu_R at {f/1e6:.2f} MHz = {nu_r:.4e} s^-1, "
          f"nu_R/nu_dc = {nu_r/nu_dc:.4f}")
print("NEGLECTED EFFECTS")
print(f"omega^2 Re S/nu_hf at 2.45 GHz = {limit_fraction:.5f}")
print(f"its leading estimate = {1 - 6*(unit_rate/omega)**2:.5f}")
print(f"ratio if cross section ~ v^(-1/2) = {ratio_slope:.4f}")
print(f"ratio for Druyvesteyn f0 = {ratio_druyvesteyn:.4f}")
print(f"ratio, tail cut at {threshold_ev:.0f} eV = {ratio_cut:.4f}")
print(f"Coulomb logarithm = {coulomb_log:.1f}")
print(f"electron-ion rate = {ion_rate:.2e} s^-1, "
      f"over nu_hf = {ion_rate/nu_hf:.1e}")
print(f"mean free path = {free_path_cm:.3f} cm, "
      f"over {chamber_cm:.0f} cm chamber = {free_path_cm/chamber_cm:.4f}")
print(f"quiver speed/mean speed = {quiver/mean_speed:.4f}")
print(f"energy relaxation rate (2m/M)nu_hf = {relaxation:.2e} s^-1")
print(f"  over omega: {relaxation/omega:.1e} at 2.45 GHz, "
      f"{relaxation/omega_rf:.1e} at 13.56 MHz")
print(f"critical density = {critical_density*1e-6:.3e} cm^-3, "
      f"n/n_c = {density/critical_density:.3f}")
print("ALL CHECKS PASSED")
```

It prints:

```
REDUCED TESTS (unit N s sqrt(kT/m))
nu_dc: formula 1.87997, kick integral 1.87999
nu_hf: formula 2.12769, kick integral 2.12771
nu_dc from random flights: 1.889
Re S at omega=3: integral 0.1487, flights 0.1476
nu_dc/(N s vbar) = 1.1781
nu_hf/(N s vbar) = 1.3333
ratio 32/(9 pi) = 1.13177
EXAMPLE INPUTS (rough; model gas with constant cross section, not real helium)
pressure = 0.5 Torr, gas at 400 K
cross section = 6.0e-16 cm2, kTe = 3.0 eV
electron density = 1.0e+10 cm^-3
field amplitude = 20.0 V/cm at 2.45 GHz
EXAMPLE RESULTS
gas density = 1.2071e+16 cm^-3
mean electron speed = 1.1592e+08 cm/s
N s vbar = 8.3950e+08 s^-1
nu_dc = 9.8902e+08 s^-1
nu_hf = 1.1193e+09 s^-1
dc mobility = 1.7784e+06 cm2/Vs
omega = 1.5394e+10 s^-1, omega/nu_hf = 13.75
power, full integral = 2.6437 mW/cm3
power, Drude with nu_hf = 2.6481 mW/cm3
power, Drude with nu_dc = 2.3425 mW/cm3
error with nu_dc = -11.39 %
error with nu_hf = 0.17 %
nu_R at 13.56 MHz = 9.9147e+08 s^-1, nu_R/nu_dc = 1.0025
nu_R at 200.00 MHz = 1.0717e+09 s^-1, nu_R/nu_dc = 1.0836
nu_R at 2450.00 MHz = 1.1187e+09 s^-1, nu_R/nu_dc = 1.1311
NEGLECTED EFFECTS
omega^2 Re S/nu_hf at 2.45 GHz = 0.99306
its leading estimate = 0.99299
ratio if cross section ~ v^(-1/2) = 1.0312
ratio for Druyvesteyn f0 = 1.0492
ratio, tail cut at 20 eV = 1.1236
Coulomb logarithm = 13.6
electron-ion rate = 7.61e+04 s^-1, over nu_hf = 6.8e-05
mean free path = 0.138 cm, over 10 cm chamber = 0.0138
quiver speed/mean speed = 0.0197
energy relaxation rate (2m/M)nu_hf = 3.07e+05 s^-1
  over omega: 2.0e-05 at 2.45 GHz, 3.6e-03 at 13.56 MHz
critical density = 7.446e+10 cm^-3, n/n_c = 0.134
ALL CHECKS PASSED
```
